# Steady Precession of an Easy-Plane Layer Driven by a Perpendicular Polarizer: verification in Python

```python
"""
Result under test: an easy-plane magnetic layer with a polarizer along the
plane normal z precesses steadily at the signed angular velocity
    Omega = -gamma * a_J / alpha,   with   m_z = (B_perp + a_J/alpha) / B_k,
as long as |m_z| < 1.
Equation of motion (fields in tesla, time in ns):
    dm/dt = -gamma m x B + alpha m x dm/dt - gamma a_J m x (m x z)
m: unit moment direction; B = (B_perp - B_k m_z) z, plus B_a m_x x when an
in-plane easy axis is included; alpha: Gilbert damping; a_J: spin-torque field.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import jnp_zeros

MU_B = const.value("Bohr magneton")
G_FACTOR = abs(const.value("electron g factor"))
GAMMA_SI = G_FACTOR * MU_B / const.hbar      # rad/(s T)
GAMMA = GAMMA_SI * 1e-9                      # rad/(ns T)

# Round parameters, roughly typical of a metallic nanopillar with Cu spacer
M_S = 8.0e5              # saturation magnetization, A/m
THICKNESS = 3.0e-9       # m
RADIUS = 50.0e-9         # m
B_K = 0.9                # effective easy-plane field, T
ALPHA = 0.02             # total Gilbert damping
POLARIZATION = 0.3
J_CM2 = 1.0e7            # current density, A/cm^2
TEMPERATURE = 300.0      # K
B_A = 5.0e-3             # in-plane anisotropy field, T (neglected effect)
ASYMMETRY = 0.3          # angular asymmetry of torque (neglected effect)
EXCHANGE = 1.0e-11       # exchange stiffness, J/m
CU_THICKNESS = 6.0e-9    # m
CU_SPIN_LENGTH = 300e-9  # rough spin diffusion length of Cu, m
MIXING = 1.5e19          # rough spin-mixing conductance, 1/m^2

AREA = np.pi * RADIUS**2
VOLUME = AREA * THICKNESS
MOMENT = M_S * VOLUME


def torque_field(j_cm2):
    """Spin-torque field a_J in tesla for a current density in A/cm^2."""
    return (const.hbar * POLARIZATION * j_cm2 * 1e4
            / (2 * const.e * M_S * THICKNESS))


def velocity(t, m, a, alpha, b_perp=0.0, b_a=0.0, asym=0.0):
    """dm/dt from the implicit Gilbert equation, as a 3x3 linear system."""
    x, y, z = m
    a = a / (1 + asym * z)
    # field plus a * (m x z): its cross product with m gives both torques
    fx, fy, fz = b_a * x + a * y, -a * x, b_perp - B_K * z
    torque = np.array([-GAMMA * (y * fz - z * fy),
                       -GAMMA * (z * fx - x * fz),
                       -GAMMA * (x * fy - y * fx)])
    matrix = np.array([[1.0, alpha * z, -alpha * y],
                       [-alpha * z, 1.0, alpha * x],
                       [alpha * y, -alpha * x, 1.0]])
    return np.linalg.solve(matrix, torque)


def simulate(t_end, a, alpha, **options):
    """Integrate from rest in the plane; return times and trajectory."""
    times = np.arange(0.0, t_end, 0.005)
    sol = solve_ivp(lambda t, m: velocity(t, m, a, alpha, **options),
                    (0.0, t_end), [1.0, 0.0, 0.0], method="DOP853",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.t, sol.y


def steady_motion(t, m):
    """Signed frequency (GHz) over whole turns, and mean m_z, second half."""
    half = len(t) // 2
    t, m = t[half:], m[:, half:]
    phase = np.unwrap(np.arctan2(m[1], m[0]))
    turns = (phase - phase[0]) / (2 * np.pi)
    whole = np.floor(abs(turns[-1]))
    t_last = np.interp(whole, np.abs(turns), t)
    return np.sign(turns[-1]) * whole / (t_last - t[0]), np.mean(m[2])


# --- frequency law at several drives and dampings, including large damping
for alpha, ratio in [(0.1, 0.2), (0.1, 0.6), (0.1, 0.9), (0.5, 0.5),
                     (0.1, -0.4)]:
    a = ratio * alpha * B_K
    freq, mz = steady_motion(*simulate(8.0, a, alpha))
    assert abs(freq / (-GAMMA * a / alpha / (2 * np.pi)) - 1) < 1e-5
    assert abs(mz - ratio) < 1e-5

# --- a perpendicular field moves the cone but not the frequency
a_test, b_test = 0.03, 0.2
freq, mz = steady_motion(*simulate(8.0, a_test, 0.1, b_perp=b_test))
assert abs(freq / (-GAMMA * a_test / 0.1 / (2 * np.pi)) - 1) < 1e-5
assert abs(mz - (b_test + a_test / 0.1) / B_K) < 1e-5

# --- above the limit the moment goes to the pole
_, m_over = simulate(8.0, 1.2 * 0.1 * B_K, 0.1)
assert m_over[2, -1] > 1 - 1e-5

# --- reduced equations for m_z and azimuth against the vector equation
rng = np.random.default_rng(7)
for _ in range(20):
    u, phi = rng.uniform(-0.95, 0.95), rng.uniform(0, 2 * np.pi)
    a, alpha, b_perp = rng.uniform(-0.1, 0.1), rng.uniform(0.01, 0.6), 0.15
    s = np.sqrt(1 - u * u)
    m = np.array([s * np.cos(phi), s * np.sin(phi), u])
    v = velocity(0, m, a, alpha, b_perp=b_perp)
    b_z = b_perp - B_K * u
    u_dot = GAMMA * (1 - u * u) * (a + alpha * b_z) / (1 + alpha**2)
    phi_dot = GAMMA * (b_z - alpha * a) / (1 + alpha**2)
    assert abs(v[2] - u_dot) < 1e-9
    assert abs((m[0] * v[1] - m[1] * v[0]) / s**2 - phi_dot) < 1e-9

# --- worked example
a_j = torque_field(J_CM2)
f_pred = GAMMA * a_j / ALPHA / (2 * np.pi)
u_star = a_j / (ALPHA * B_K)
j_limit = J_CM2 * ALPHA * B_K / a_j
decay = ALPHA * GAMMA * B_K * (1 - u_star**2) / (1 + ALPHA**2)


def mz_velocity(u):
    return velocity(0, [np.sqrt(1 - u * u), 0.0, u], a_j, ALPHA)[2]


step = 1e-5
decay_numeric = -(mz_velocity(u_star + step)
                  - mz_velocity(u_star - step)) / (2 * step)
assert abs(decay_numeric / decay - 1) < 1e-6

# angular momentum delivered per second by the counted electrons
current = J_CM2 * 1e4 * AREA
supply = current / const.e * POLARIZATION * const.hbar / 2
gain = MOMENT / GAMMA_SI * mz_velocity(0.0) * 1e9
assert abs(gain * (1 + ALPHA**2) / supply - 1) < 1e-9

sweep = []
for j in (0.5e7, 1.0e7, 2.0e7, 3.0e7):
    a = torque_field(j)
    freq, mz = steady_motion(*simulate(16.0, a, ALPHA))
    law = GAMMA * a / ALPHA / (2 * np.pi)
    assert abs(-freq / law - 1) < 1e-4
    assert abs(mz - a / (ALPHA * B_K)) < 1e-4
    sweep.append((j, a, law, -freq, mz))

# --- in-plane anisotropy: rest states away from the poles, then frequency
angles = np.linspace(0, 2 * np.pi, 4001)[None, :]
heights = np.linspace(-0.9, 0.9, 181)[:, None]
sx = np.sqrt(1 - heights**2) * np.cos(angles)
sy = np.sqrt(1 - heights**2) * np.sin(angles)
sz = heights + 0 * angles


def smallest_torque(a):
    fx, fy, fz = B_A * sx + a * sy, -a * sx, -B_K * sz
    return np.sqrt((sy * fz - sz * fy)**2 + (sz * fx - sx * fz)**2
                   + (sx * fy - sy * fx)**2).min()


assert smallest_torque(0.45 * B_A) < 0.005 * B_A
assert smallest_torque(0.55 * B_A) > 0.04 * B_A
assert a_j > B_A / 2
f_aniso, _ = steady_motion(*simulate(12.0, a_j, ALPHA, b_a=B_A))
f_aniso = -f_aniso
assert abs(f_aniso / f_pred - 1) < 0.01

# --- angle-dependent torque: self-consistent cone against integration
u_asym = (-1 + np.sqrt(1 + 4 * ASYMMETRY * u_star)) / (2 * ASYMMETRY)
f_asym = GAMMA * B_K * u_asym / (2 * np.pi)
freq, mz = steady_motion(*simulate(12.0, a_j, ALPHA, asym=ASYMMETRY))
assert abs(-freq / f_asym - 1) < 1e-4 and abs(mz - u_asym) < 1e-4

# --- thermal noise: ensemble of moments, Heun steps (Stratonovich)
k_t = const.k * TEMPERATURE
sigma_u = np.sqrt(k_t / (MOMENT * B_K))
members, dt, steps = 4000, 0.001, 3000
noise = np.sqrt(2 * ALPHA * k_t / (GAMMA_SI * MOMENT * dt * 1e-9))


def cross(p, q):
    return np.array([p[1] * q[2] - p[2] * q[1],
                     p[2] * q[0] - p[0] * q[2],
                     p[0] * q[1] - p[1] * q[0]])


def ensemble_velocity(m, b_noise):
    field = b_noise.copy()
    field[0] += a_j * m[1]
    field[1] -= a_j * m[0]
    field[2] -= B_K * m[2]
    torque = -GAMMA * cross(m, field)
    return (torque + ALPHA * cross(m, torque)) / (1 + ALPHA**2)


m = np.zeros((3, members))
m[0], m[2] = np.sqrt(1 - u_star**2), u_star
assert np.allclose(ensemble_velocity(m, np.zeros_like(m))[:, 0],
                   velocity(0, m[:, 0], a_j, ALPHA), atol=1e-9)
total_phase = np.zeros(members)
old = m[0] + 1j * m[1]
for n in range(1, steps + 1):
    b_noise = noise * rng.standard_normal(m.shape)
    v1 = ensemble_velocity(m, b_noise)
    v2 = ensemble_velocity(m + dt * v1, b_noise)
    m = m + 0.5 * dt * (v1 + v2)
    m /= np.sqrt((m * m).sum(axis=0))
    if n % 10 == 0:
        new = m[0] + 1j * m[1]
        total_phase += np.angle(new * old.conj())
        old = new
sigma_sim = m[2].std()
f_thermal = -total_phase.mean() / (2 * np.pi * steps * dt)
# sampling error is about 1 percent for the spread, 0.1 percent for the rate
assert abs(sigma_sim / sigma_u - 1) < 0.06
assert abs(f_thermal / f_pred - 1) < 0.005
jitter = GAMMA * B_K * sigma_u / (2 * np.pi)

# --- sizes of further neglected effects
oersted = const.mu_0 * J_CM2 * 1e4 * RADIUS / 2
wave_number = jnp_zeros(1, 1)[0] / RADIUS
exchange_field = 2 * EXCHANGE * wave_number**2 / M_S
cu_loss = 1 - np.exp(-CU_THICKNESS / CU_SPIN_LENGTH)
alpha_pump = GAMMA_SI * const.hbar * MIXING / (4 * np.pi * M_S * THICKNESS)

print(f"gamma/(2 pi): {GAMMA / (2 * np.pi):.3f} GHz/T")
print(f"saturation magnetization: {M_S / 1e3:.0f} kA/m")
print(f"disc thickness: {THICKNESS * 1e9:.1f} nm")
print(f"disc diameter: {2 * RADIUS * 1e9:.0f} nm")
print(f"easy-plane field B_k: {B_K:.2f} T")
print(f"total Gilbert damping alpha: {ALPHA:.3f}")
print(f"spin polarization P: {POLARIZATION:.2f}")
print(f"current density J: {J_CM2:.2e} A/cm2")
print(f"current through disc: {current * 1e3:.3f} mA")
print(f"spin-torque field a_J: {a_j * 1e3:.3f} mT")
print(f"a_J/alpha: {a_j / ALPHA:.4f} T")
print(f"angular frequency gamma a_J/alpha: {GAMMA * a_j / ALPHA:.2f} rad/ns")
print(f"frequency gamma a_J/(2 pi alpha): {f_pred:.3f} GHz")
print(f"steady m_z: {u_star:.4f}")
print(f"tilt out of plane: {np.degrees(np.arcsin(u_star)):.2f} deg")
print(f"settling time 1/decay rate: {1 / decay:.3f} ns")
print(f"limit alpha B_k on a_J: {ALPHA * B_K * 1e3:.1f} mT")
print(f"limiting current density: {j_limit:.2e} A/cm2")
print(f"frequency at the limit: {GAMMA * B_K / (2 * np.pi):.2f} GHz")
print("sweep: J (A/cm2), a_J (mT), f law (GHz), f integrated (GHz), m_z")
for j, a, law, freq, mz in sweep:
    print(f"  {j:.1e}  {a * 1e3:.3f}  {law:.3f}  {freq:.3f}  {mz:.4f}")
print(f"in-plane anisotropy field B_a: {B_A * 1e3:.1f} mT")
print(f"rest-state limit B_a/2: {B_A / 2 * 1e3:.2f} mT")
print(f"frequency change from B_a: {100 * (f_aniso / f_pred - 1):.4f} %")
print(f"torque asymmetry lambda: {ASYMMETRY:.2f}")
print(f"m_z with asymmetry: {u_asym:.4f}")
print(f"frequency with asymmetry: {f_asym:.3f} GHz")
print(f"frequency change from asymmetry: {100 * (f_asym / f_pred - 1):.2f} %")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal spread of m_z, formula: {sigma_u:.4f}")
print(f"thermal spread of m_z, ensemble: {sigma_sim:.4f}")
print(f"thermal spread of instantaneous frequency: {jitter:.3f} GHz")
print(f"mean frequency of thermal ensemble: {f_thermal:.3f} GHz")
print(f"Oersted field at disc edge: {oersted * 1e3:.2f} mT")
print(f"exchange stiffness: {EXCHANGE * 1e12:.1f} pJ/m")
print(f"exchange field of first non-uniform mode: {exchange_field * 1e3:.1f} mT")
print(f"Cu spacer thickness: {CU_THICKNESS * 1e9:.1f} nm")
print(f"Cu spin diffusion length (rough): {CU_SPIN_LENGTH * 1e9:.0f} nm")
print(f"spin loss in Cu spacer: {100 * cu_loss:.1f} %")
print(f"spin-mixing conductance (rough): {MIXING * 1e-18:.0f} 1/nm2")
print(f"spin-pumping part of alpha, upper estimate (no backflow): {alpha_pump:.4f}")
print("all assertions hold")
```

Printed output:

```
gamma/(2 pi): 28.025 GHz/T
saturation magnetization: 800 kA/m
disc thickness: 3.0 nm
disc diameter: 100 nm
easy-plane field B_k: 0.90 T
total Gilbert damping alpha: 0.020
spin polarization P: 0.30
current density J: 1.00e+07 A/cm2
current through disc: 0.785 mA
spin-torque field a_J: 4.114 mT
a_J/alpha: 0.2057 T
angular frequency gamma a_J/alpha: 36.22 rad/ns
frequency gamma a_J/(2 pi alpha): 5.764 GHz
steady m_z: 0.2285
tilt out of plane: 13.21 deg
settling time 1/decay rate: 0.333 ns
limit alpha B_k on a_J: 18.0 mT
limiting current density: 4.38e+07 A/cm2
frequency at the limit: 25.22 GHz
sweep: J (A/cm2), a_J (mT), f law (GHz), f integrated (GHz), m_z
  5.0e+06  2.057  2.882  2.882  0.1143
  1.0e+07  4.114  5.764  5.764  0.2285
  2.0e+07  8.228  11.529  11.529  0.4571
  3.0e+07  12.341  17.293  17.293  0.6856
in-plane anisotropy field B_a: 5.0 mT
rest-state limit B_a/2: 2.50 mT
frequency change from B_a: -0.0427 %
torque asymmetry lambda: 0.30
m_z with asymmetry: 0.2147
frequency with asymmetry: 5.416 GHz
frequency change from asymmetry: -6.05 %
temperature: 300 K
thermal spread of m_z, formula: 0.0156
thermal spread of m_z, ensemble: 0.0156
thermal spread of instantaneous frequency: 0.394 GHz
mean frequency of thermal ensemble: 5.765 GHz
Oersted field at disc edge: 3.14 mT
exchange stiffness: 10.0 pJ/m
exchange field of first non-uniform mode: 33.9 mT
Cu spacer thickness: 6.0 nm
Cu spin diffusion length (rough): 300 nm
spin loss in Cu spacer: 2.0 %
spin-mixing conductance (rough): 15 1/nm2
spin-pumping part of alpha, upper estimate (no backflow): 0.0092
all assertions hold
```
